# Envelope Discontinuity at an Abrupt Mass Step for Symmetric von Roos Operators: verification in Python

```python
# Result under test: for T = -(hbar^2/2) m^a d/dz m^b d/dz m^a, 2a + b = -1,
# an abrupt mass step keeps m^a psi and m^(-1-a) psi' continuous, so that
# psi_right/psi_left = (m_left/m_right)^a: the envelope psi jumps if a != 0,
# the masses differ and psi is not zero at the step.
# Symbols: a = alpha (outer exponent), b = beta (inner exponent), m = mass in
# free-electron masses, z in nm, energies in eV, H2 = hbar^2/m_e in eV nm^2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

H2 = const.hbar**2 / const.m_e / const.e * 1e18
m_well, m_barrier = 0.04, 0.08
V0, L = 0.5, 6.0
ratio = m_barrier / m_well
alphas = [-0.5, -0.25, 0.0, 0.25]

# ---- symbolic expansion of the operator, with m = exp(u) ----
z_s, a_s = sp.symbols("z a", real=True)
u = sp.Function("u")(z_s)
f = sp.Function("f")(z_s)
m_s = sp.exp(u)
b_s = -1 - 2 * a_s
inner = sp.exp(b_s * u) * sp.diff(sp.exp(a_s * u) * f, z_s)
original = sp.exp(a_s * u) * sp.diff(inner, z_s)
bracket = (sp.diff(m_s, z_s, 2) * sp.exp(-2 * u)
           - (a_s + 2) * sp.diff(m_s, z_s)**2 * sp.exp(-3 * u))
expanded = sp.diff(sp.exp(-u) * sp.diff(f, z_s), z_s) + a_s * bracket * f
assert sp.simplify(sp.expand((original - expanded) * sp.exp(u))) == 0


# ---- expanded equation integrated through a smooth layer of width w ----
def layer_matrix(alpha, w, energy, height):
    """Map (psi, psi'/m) from the left edge of the layer to the right edge."""
    log_r = np.log(ratio)

    def rhs(z, y):
        s = z / w
        S = 10 * s**3 - 15 * s**4 + 6 * s**5
        S1 = 30 * s**2 - 60 * s**3 + 30 * s**4
        S2 = 60 * s - 180 * s**2 + 120 * s**3
        m = m_well * ratio**S
        m1 = m * log_r * S1 / w
        m2 = m * ((log_r * S1 / w)**2 + log_r * S2 / w**2)
        singular = m2 / m**2 - (alpha + 2) * m1**2 / m**3
        return [m * y[1],
                (2 * (height * S - energy) / H2 - alpha * singular) * y[0]]

    columns = [solve_ivp(rhs, (0, w), start, method="DOP853",
                         rtol=1e-10, atol=1e-11).y[:, -1]
               for start in ([1.0, 0.0], [0.0, 1.0])]
    return np.array(columns).T


for alpha in alphas:
    jump = ratio**(-alpha)
    limit = np.diag([jump, 1 / jump])
    errors = []
    for w in (2e-3, 1e-3):
        M = layer_matrix(alpha, w, 0.12, V0)
        assert abs(np.linalg.det(M) - 1) < 1e-5      # current is conserved
        errors.append(np.max(np.abs(M - limit)))
    assert errors[1] < 1e-2                          # leftover is of order w
    assert 1.8 < errors[0] / errors[1] < 2.2         # and shrinks like w

# ---- reflection by a pure mass step, from the integrated layer ----
E_in = 0.1
reflections = {}
for alpha in alphas:
    M = layer_matrix(alpha, 1e-3, E_in, 0.0)
    kl = np.sqrt(2 * m_well * E_in / H2)
    kr = np.sqrt(2 * m_barrier * E_in / H2)
    incoming = M @ np.array([1, 1j * kl / m_well])
    reflected = M @ np.array([1, -1j * kl / m_well])
    outgoing = np.array([1, 1j * kr / m_barrier])
    rho, tau = np.linalg.solve(np.array([-reflected, outgoing]).T, incoming)
    R = abs(rho)**2
    T = abs(tau)**2 * (kr / m_barrier) / (kl / m_well)
    eta = ratio**(-0.5 - 2 * alpha)
    assert abs(R + T - 1) < 1e-5
    assert abs(R - ((1 - eta) / (1 + eta))**2) < 5e-4
    reflections[alpha] = R


# ---- quantum well from the matching conditions ----
def level(alpha, n, width=L, mass_scale=1.0, gaps=None):
    """Level n; gaps = (well, barrier) switches on energy-dependent masses."""
    def mismatch(E):
        mw, mb = m_well * mass_scale, m_barrier * mass_scale
        if gaps:
            mw *= 1 + E / gaps[0]
            mb *= 1 - (V0 - E) / gaps[1]
        k = np.sqrt(2 * mw * E / H2)
        kappa = np.sqrt(2 * mb * (V0 - E) / H2)
        beta = -1 - 2 * alpha
        return (k * width / 2 - n * np.pi / 2
                - np.arctan(kappa / k * (mb / mw)**beta))
    return brentq(mismatch, 1e-9, V0 - 1e-12, xtol=1e-14)


def ground_state(alpha):
    E = level(alpha, 0)
    k = np.sqrt(2 * m_well * E / H2)
    kappa = np.sqrt(2 * m_barrier * (V0 - E) / H2)
    inside = np.cos(k * L / 2)
    outside = ratio**(-alpha) * inside
    norm2 = L / 2 + np.sin(k * L) / (2 * k) + outside**2 / kappa
    A = 1 / np.sqrt(norm2)
    return dict(E=E, k=k, kappa=kappa, A=A, inside=A * inside,
                outside=A * outside, P=A**2 * outside**2 / kappa)


# ---- the operator itself on a grid, no matching rule imposed ----
def grid_levels(mass, potential, alpha, left, right, step, count):
    n = int(round((right - left) / step))
    edges = left + step * np.arange(n + 1)
    nodes = edges[:-1] + step / 2
    link = mass(edges)**(-1 - 2 * alpha)
    link[[0, -1]] *= 2                  # hard walls lie half a step away
    outer = mass(nodes)**alpha
    unit = H2 / (2 * step**2)
    diagonal = unit * outer**2 * (link[:-1] + link[1:]) + potential(nodes)
    off = -unit * outer[:-1] * outer[1:] * link[1:-1]
    E, vec = eigh_tridiagonal(diagonal, off, select="i",
                              select_range=(0, count - 1))
    return E, vec, nodes


def extrapolated(mass, potential, alpha, left, right, count=2):
    """Cancel any part of the grid error that is linear in the spacing."""
    coarse = grid_levels(mass, potential, alpha, left, right, 0.01, count)[0]
    fine, vec, nodes = grid_levels(mass, potential, alpha, left, right,
                                   0.005, count)
    return 2 * fine - coarse, vec, nodes


def share(z, w=0.0):
    """Barrier share: 0 in the well, 1 in the barrier, graded over width w."""
    d = np.round(np.abs(z) - L / 2, 9)
    if w == 0:
        return 0.5 * (1 + np.sign(d))
    s = np.clip(d / w + 0.5, 0, 1)
    return 10 * s**3 - 15 * s**4 + 6 * s**5


def well_levels(alpha, w=0.0, field=0.0):
    return extrapolated(lambda z: m_well * ratio**share(z, w),
                        lambda z: V0 * share(z, w) + field * z,
                        alpha, -25.0, 25.0)


results = {}
for alpha in alphas:
    E_grid, vec, nodes = well_levels(alpha)
    E_match = np.array([level(alpha, 0), level(alpha, 1)])
    assert np.max(np.abs(E_grid - E_match)) < 2e-5
    psi = vec[:, 0]
    i = np.searchsorted(nodes, L / 2)
    grid_jump = ((1.5 * psi[i] - 0.5 * psi[i + 1])
                 / (1.5 * psi[i - 1] - 0.5 * psi[i - 2]))
    assert abs(grid_jump - ratio**(-alpha)) < 3e-3
    g = ground_state(alpha)
    P_grid = np.sum(psi[np.abs(nodes) > L / 2]**2)
    assert abs(P_grid - g["P"]) < 2e-3
    # energy of the matched state from layer integrals alone
    part_well = quad(lambda z: H2 / (2 * m_well)
                     * (g["A"] * g["k"] * np.sin(g["k"] * z))**2, 0, L / 2)[0]
    part_barrier = quad(lambda x: (H2 * g["kappa"]**2 / (2 * m_barrier) + V0)
                        * g["outside"]**2 * np.exp(-2 * g["kappa"] * x),
                        0, np.inf)[0]
    assert abs(2 * (part_well + part_barrier) - g["E"]) < 1e-7
    results[alpha] = (E_match, E_grid, grid_jump, g)
for lower, higher in zip(alphas[:-1], alphas[1:]):
    assert np.all(results[higher][1] < results[lower][1])


# ---- special cases in hard-wall boxes, masses 0.04 (left) and 0.16 ----
def box_levels(alpha, left_width, right_width):
    return extrapolated(
        lambda z: 0.04 * 4.0**(0.5 * (1 + np.sign(np.round(z, 9)))),
        lambda z: 0 * z, alpha, -left_width, right_width, count=3)[0]


# Box 4 nm + 2 nm: equal phases in both layers at every energy. The lowest
# state has zero slope at the step, the second has a node there.
E_node = np.pi**2 * H2 / (2 * 0.04 * 4.0**2)
E_flat = (np.pi / 2)**2 * H2 / (2 * 0.04 * 4.0**2)
# Box 8 nm + 2 nm: phases 2 to 1. The third state has a node at the step,
# the lowest has neither a node nor zero slope there.
E_node_long = (2 * np.pi)**2 * H2 / (2 * 0.04 * 8.0**2)
equal_box, long_box = {}, {}
for alpha in (-0.5, 0.0, 0.25):
    equal_box[alpha] = box_levels(alpha, 4.0, 2.0)
    long_box[alpha] = box_levels(alpha, 8.0, 2.0)
    assert abs(equal_box[alpha][1] - E_node) < 1e-4
    assert abs(equal_box[alpha][0] - E_flat) < 1e-4
    assert abs(long_box[alpha][2] - E_node_long) < 1e-4
assert abs(long_box[-0.5][0] - long_box[0.0][0]) > 0.01   # alpha matters

# ---- kinetic cost of a continuous envelope when alpha is not zero ----
g0 = results[0.0][3]


def continuous_cost(alpha, w):
    x = np.linspace(-w / 2, w / 2, 4001)
    m = m_well * ratio**(x / w + 0.5)
    psi = np.where(x < 0, g0["A"] * np.cos(g0["k"] * (L / 2 + x)),
                   g0["inside"] * np.exp(-g0["kappa"] * x))
    slope = np.gradient(m**alpha * psi, x, edge_order=2)
    return H2 / 2 * trapezoid(m**(-1 - 2 * alpha) * slope**2, x)


def cost_law(alpha, w):
    return (H2 * alpha**2 * g0["inside"]**2 * np.log(ratio)
            * (1 / m_well - 1 / m_barrier) / (2 * w))


assert abs(continuous_cost(-0.5, 1e-3) / cost_law(-0.5, 1e-3) - 1) < 0.02
assert abs(continuous_cost(0.25, 1e-4) / cost_law(0.25, 1e-4) - 1) < 0.02
assert continuous_cost(0.0, 1e-3) < 1e-3             # alpha = 0: cost vanishes with w

# ---- sizes of neglected effects (rough inputs) ----
gaps = (0.75, 1.5)
gap_rise_cold = 0.06
field_kV_cm = 50.0
field = field_kV_cm * 1e3 * 100 * 1e-9               # V/nm
kT = const.k * 300 / const.e
E1, E2 = results[0.0][0]
np1, np2 = level(0.0, 0, gaps=gaps), level(0.0, 1, gaps=gaps)
np1_half = level(-0.5, 0, gaps=gaps)
ratio_np = (m_barrier * (1 - (V0 - np1_half) / gaps[1])
            / (m_well * (1 + np1_half / gaps[0])))
grade0 = well_levels(0.0, w=0.5)[0][0] - E1
grade_half = well_levels(-0.5, w=0.5)[0][0] - results[-0.5][0][0]
wider = level(0.0, 0, width=L + 0.3) - E1
cold = level(0.0, 0, mass_scale=1 + gap_rise_cold / gaps[0]) - E1
in_plane = -kT * g0["P"] * (1 - m_well / m_barrier)
stark = well_levels(0.0, field=field)[0][0] - E1
wkb = 4 * np.sqrt(2 * m_barrier / H2) * (V0 - E1)**1.5 / (3 * field)

# ---- output ----
print(f"hbar^2/m_e = {H2:.6f} eV nm^2")
print(f"well mass {m_well}, barrier mass {m_barrier} (free-electron masses)")
print(f"barrier height {V0} eV, well width {L} nm")
for alpha in alphas:
    E_m, E_g, gj, g = results[alpha]
    print(f"alpha={alpha:+.2f}: matched E1={1e3*E_m[0]:.2f}, "
          f"E2={1e3*E_m[1]:.2f} meV")
    print(f"  grid E1={1e3*E_g[0]:.2f}, E2={1e3*E_g[1]:.2f} meV")
    print(f"  psi well side {g['inside']:.4f}, "
          f"barrier side {g['outside']:.4f} nm^-1/2")
    print(f"  jump ratio: formula {ratio**(-alpha):.4f}, grid {gj:.4f}")
    print(f"  barrier probability {g['P']:.4f}")
    print(f"  flat-potential reflection at {E_in} eV: "
          f"{abs(reflections[alpha]):.4f}")
print(f"alpha=0 state: k={g0['k']:.4f}, kappa={g0['kappa']:.4f} nm^-1")
gh = results[-0.5][3]
p_left = -gh["k"] * np.tan(gh["k"] * L / 2) / m_well
for w in (0.1, 0.01, 0.001):
    M = layer_matrix(-0.5, w, gh["E"], V0)
    print(f"alpha=-0.5, layer {w} nm: psi_R/psi_L = "
          f"{M[0, 0] + M[0, 1] * p_left:.4f}")
for w in (0.1, 0.01, 0.001):
    print(f"continuous psi, alpha=-0.5, layer {w} nm: cost "
          f"{1e3*continuous_cost(-0.5, w):.1f} meV")
print(f"4+2 nm box formulas: zero slope {1e3*E_flat:.2f}, "
      f"node {1e3*E_node:.2f} meV")
for alpha, E in equal_box.items():
    print(f"  alpha={alpha:+.2f}: grid {1e3*E[0]:.2f}, {1e3*E[1]:.2f} meV")
print(f"8+2 nm box formula: node {1e3*E_node_long:.2f} meV")
for alpha, E in long_box.items():
    print(f"  alpha={alpha:+.2f}: lowest {1e3*E[0]:.2f}, "
          f"node state {1e3*E[2]:.2f} meV")
print(f"E1(-0.5)-E1(0) = {1e3*(results[-0.5][0][0]-E1):.2f} meV, "
      f"E2: {1e3*(results[-0.5][0][1]-E2):.2f} meV")
print(f"rough gaps: well {gaps[0]}, barrier {gaps[1]} eV")
print(f"nonparabolic shift, alpha=0: E1 {1e3*(np1-E1):.2f}, "
      f"E2 {1e3*(np2-E2):.2f} meV")
print(f"alpha=-0.5 nonparabolic: mass ratio {ratio_np:.3f}, "
      f"jump {np.sqrt(ratio_np):.3f}")
print(f"0.5 nm grading, E1 shift: alpha=0 {1e3*grade0:.2f}, "
      f"alpha=-0.5 {1e3*grade_half:.2f} meV")
print(f"well wider by 0.3 nm: E1 shift {1e3*wider:.2f} meV")
print(f"cooling, gap up {gap_rise_cold} eV: E1 shift {1e3*cold:.2f} meV")
print(f"kT at 300 K = {1e3*kT:.2f} meV; in-plane shift {1e3*in_plane:.2f} meV")
print(f"Boltzmann factor of level 2 at 300 K, parabolic masses: {np.exp(-(E2-E1)/kT):.1e}")
print(f"field {field_kV_cm:.0f} kV/cm: E1 shift {1e3*stark:.3f} meV")
print(f"parabolic tunnelling exponent in that field, edge drop ignored: {wkb:.1f}")
print("every check passed")
```

Running it gives:

```
hbar^2/m_e = 0.076200 eV nm^2
well mass 0.04, barrier mass 0.08 (free-electron masses)
barrier height 0.5 eV, well width 6.0 nm
alpha=-0.50: matched E1=140.90, E2=442.10 meV
  grid E1=140.90, E2=442.10 meV
  psi well side 0.1944, barrier side 0.2749 nm^-1/2
  jump ratio: formula 1.4142, grid 1.4142
  barrier probability 0.0870
  flat-potential reflection at 0.1 eV: 0.0294
alpha=-0.25: matched E1=119.12, E2=418.07 meV
  grid E1=119.12, E2=418.07 meV
  psi well side 0.2280, barrier side 0.2712 nm^-1/2
  jump ratio: formula 1.1892, grid 1.1893
  barrier probability 0.0822
  flat-potential reflection at 0.1 eV: 0.0000
alpha=+0.00: matched E1=97.87, E2=392.37 meV
  grid E1=97.87, E2=392.37 meV
  psi well side 0.2606, barrier side 0.2606 nm^-1/2
  jump ratio: formula 1.0000, grid 1.0002
  barrier probability 0.0739
  flat-potential reflection at 0.1 eV: 0.0294
alpha=+0.25: matched E1=78.23, E2=367.25 meV
  grid E1=78.23, E2=367.25 meV
  psi well side 0.2905, barrier side 0.2443 nm^-1/2
  jump ratio: formula 0.8409, grid 0.8412
  barrier probability 0.0634
  flat-potential reflection at 0.1 eV: 0.1111
alpha=0 state: k=0.3205, kappa=0.9189 nm^-1
alpha=-0.5, layer 0.1 nm: psi_R/psi_L = 1.2917
alpha=-0.5, layer 0.01 nm: psi_R/psi_L = 1.4019
alpha=-0.5, layer 0.001 nm: psi_R/psi_L = 1.4130
continuous psi, alpha=-0.5, layer 0.1 nm: cost 78.6 meV
continuous psi, alpha=-0.5, layer 0.01 nm: cost 581.5 meV
continuous psi, alpha=-0.5, layer 0.001 nm: cost 5626.1 meV
4+2 nm box formulas: zero slope 146.89, node 587.55 meV
  alpha=-0.50: grid 146.89, 587.55 meV
  alpha=+0.00: grid 146.89, 587.55 meV
  alpha=+0.25: grid 146.89, 587.55 meV
8+2 nm box formula: node 587.55 meV
  alpha=-0.50: lowest 78.77, node state 587.55 meV
  alpha=+0.00: lowest 54.33, node state 587.55 meV
  alpha=+0.25: lowest 46.74, node state 587.55 meV
E1(-0.5)-E1(0) = 43.03 meV, E2: 49.73 meV
rough gaps: well 0.75, barrier 1.5 eV
nonparabolic shift, alpha=0: E1 4.38, E2 -58.18 meV
alpha=-0.5 nonparabolic: mass ratio 1.289, jump 1.135
0.5 nm grading, E1 shift: alpha=0 0.77, alpha=-0.5 -1.74 meV
well wider by 0.3 nm: E1 shift -5.82 meV
cooling, gap up 0.06 eV: E1 shift -4.61 meV
kT at 300 K = 25.85 meV; in-plane shift -0.96 meV
Boltzmann factor of level 2 at 300 K, parabolic masses: 1.1e-05
field 50 kV/cm: E1 shift -0.255 meV
parabolic tunnelling exponent in that field, edge drop ignored: 98.5
every check passed
```
